# The average of the Breit-level recoil operator in Dirac–Coulomb bound states, part 2

An electron of mass $m$ and charge $-e$ is bound to a point nucleus of charge $Ze$ and mass $M\gg m$. Units are $\hbar=c=1$, with Gaussian $e^2=\alpha$; $a=Z\alpha$, $\mathbf n=\mathbf r/r$, $\mathbf p=-i\nabla$, $\alpha_r=\boldsymbol\alpha\cdot\mathbf n$, $\sigma_r=\boldsymbol\sigma\cdot\mathbf n$. The fixed-nucleus Hamiltonian and the Breit-level recoil operator, used at first order only, are

$$H=\boldsymbol\alpha\cdot\mathbf p+\beta m+V,\qquad V=-\frac{a}{r},\qquad \boldsymbol\alpha=\begin{pmatrix}0&\boldsymbol\sigma\\ \boldsymbol\sigma&0\end{pmatrix},\quad \beta=\begin{pmatrix}1&0\\0&-1\end{pmatrix}.\tag{1}$$

$$2MH_M=\mathbf p^2-\frac ar\left[\boldsymbol\alpha+\alpha_r\mathbf n\right]\cdot\mathbf p=\mathbf p^2+V\,\boldsymbol\alpha\cdot\mathbf p+V\alpha_r\,(\mathbf n\cdot\mathbf p),\tag{2}$$

The transverse terms come from the vector potential of the nucleus moving with velocity $\mathbf v=-\mathbf p/M$,

$$\mathbf A=\frac{Ze}{2r}\left[\mathbf v+\mathbf n(\mathbf n\cdot\mathbf v)\right],\tag{9}$$

For a normalized bound eigenstate $\psi$ of energy $E$ (rest mass included), or any superposition within a degenerate level, we want to prove

$$\langle H_M\rangle\equiv\int_0^\infty dr\,r^2\!\int d\Omega\;\psi^\dagger\,(H_M\psi)=\frac{m^2-E^2}{2M}.\tag{11}$$

For $1s$ this was found directly:

$$\langle V\boldsymbol\alpha\cdot\mathbf p\rangle=E\langle V\rangle-\langle V^2\rangle-m\gamma\langle V\rangle=-\langle V^2\rangle.\tag{6}$$

$$2M\langle H_M\rangle_{1s}=m^2a^2+\langle V^2\rangle-\langle V^2\rangle+0=m^2-E^2.\tag{8}$$

In general, let $\Omega_\kappa$ be orthonormal spin-angular functions with quantum numbers $l,j,m_j$, where $\kappa=-(l+1)$ for $j=l+\frac12$ and $\kappa=l$ for $j=l-\frac12$. With real $G(r)$, $F(r)$,

$$\psi=\frac1r\begin{pmatrix}G\,\Omega_\kappa\\ iF\,\Omega_{-\kappa}\end{pmatrix},\qquad \rho=G^2+F^2,\qquad b=G^2-F^2,\qquad\int_0^\infty\rho\,dr=1,\tag{15}$$

$$\boldsymbol\sigma\cdot\mathbf p\,\frac{G}{r}\Omega_\kappa=\sigma_r\frac{-i}{r}\left[G'-\frac Gr+\frac{(\kappa+1)G}{r}\right]\Omega_\kappa=\frac ir\left(G'+\frac{\kappa G}{r}\right)\Omega_{-\kappa},\tag{16}$$

$$\boldsymbol\sigma\cdot\mathbf p\,\frac{iF}{r}\Omega_{-\kappa}=\frac1r\left(-F'+\frac{\kappa F}{r}\right)\Omega_\kappa.\tag{17}$$

With $P=E-V+m$ and $Q=E-V-m$, the Dirac equation is

$$G'+\frac{\kappa G}{r}=PF,\qquad -F'+\frac{\kappa F}{r}=QG.\tag{18}$$

At the origin $G=r^\gamma(g_0+g_1r+\dots)$ and $F=r^\gamma(f_0+f_1r+\dots)$, with $\gamma=\sqrt{\kappa^2-a^2}>0$ and

$$(\gamma+\kappa)g_0=af_0,\qquad(\gamma-\kappa)f_0=-ag_0,\tag{19}$$

The $r^{-\gamma}$ solution is excluded. At infinity $G,F$ decay as $e^{-\lambda r}$ times a power, $\lambda=\sqrt{m^2-E^2}$.

The radial density of an operator $O$ is $r^2\int d\Omega\,\psi^\dagger O\psi$. With $W\equiv FG'-GF'$, the densities of $\boldsymbol\alpha\cdot\mathbf p$, $\alpha_r\,\mathbf n\cdot\mathbf p$, $\mathbf p^2$ (two forms) and $2MH_M$ (called $D$) are

$$W+\frac{2\kappa FG}{r}=QG^2+PF^2=(E-V)\rho-mb.\tag{21}$$

$$-G\left(F'-\frac Fr\right)+F\left(G'-\frac Gr\right)=W.\tag{22}$$

$$d_{p^2}=G\left[-G''+\frac{\kappa(\kappa+1)G}{r^2}\right]+F\left[-F''+\frac{\kappa(\kappa-1)F}{r^2}\right].\tag{23}$$

$$d_{p^2}=Q^2G^2+P^2F^2-2m(FG)'=\left[(E-V)^2+m^2\right]\rho-2m(E-V)b-2m(FG)'.\tag{24}$$

$$D=(E^2+m^2)\rho-2mE\,b-V^2\rho-\frac{2\kappa VFG}{r}-2m(FG)'.\tag{25}$$

## 5. Two identities from the derivative of W, and the local theorem

Differentiate (21) in the form $W=PF^2+QG^2-2\kappa FG/r$, with $P'=Q'=-V'$:

$$W'=-V'\rho+\frac{2\kappa FG}{r^2}+2F'\left(PF-\frac{\kappa G}r\right)+2G'\left(QG-\frac{\kappa F}r\right).$$

By (18) the first parenthesis is $G'$ and the second is $-F'$, so the last two terms cancel:

$$W'=\frac{2\kappa FG}{r^2}-V'\rho.\tag{26}$$

Next, $(rW)'=W+rW'$. Taking $W$ from (21) and $W'$ from (26), the terms $\mp2\kappa FG/r$ cancel:

$$(rW)'=(E-V-rV')\rho-mb.\tag{27}$$

For the Coulomb potential $V'=a/r^2$, so $V+rV'=0$, $V^2=aV'$ and $-V/r=a/r^2$. Equation (26) times $a$ and equation (27) become

$$aW'=-\frac{2\kappa VFG}{r}-V^2\rho,\qquad mb=E\rho-(rW)'.\tag{28}$$

The first is exactly the pair of singular terms in (25). The second turns $-2mEb$ into $-2E^2\rho+2E(rW)'$. Thus

$$D=(m^2-E^2)\rho+B',\qquad B=(2Er+a)W-2mFG.\tag{29}$$

This holds at every $r>0$ for any solution of (18).

It remains to show that $B$ vanishes at both ends. At infinity it decays as $e^{-2\lambda r}$ times a power. At the origin insert the series into $W=FG'-GF'$. The $r^{2\gamma-1}$ term is $\gamma f_0g_0-\gamma g_0f_0=0$, because $G$ and $F$ start with the same power. The $r^{2\gamma}$ term is $(\gamma+1)f_0g_1+\gamma f_1g_0-(\gamma+1)g_0f_1-\gamma g_1f_0=f_0g_1-g_0f_1$. Hence

$$W=(f_0g_1-g_0f_1)r^{2\gamma}+\dots,\qquad B=\left[a(f_0g_1-g_0f_1)-2mf_0g_0\right]r^{2\gamma}+\dots\tag{30}$$

Both vanish at $r=0$ for every $\gamma>0$. Integrating (29) with $\int\rho\,dr=1$,

$$2M\langle H_M\rangle=\int_0^\infty D\,dr=m^2-E^2,\tag{31}$$

which is (11) for a state of definite $\kappa$ and $m_j$. The energy formula was not used. An admixture of the $r^{-\gamma}$ solution would invalidate (30), and the proof with it.

The integrated forms of (28) have physical names. The second gives $m\langle\beta\rangle=E$, which with $E=\langle\boldsymbol\alpha\cdot\mathbf p\rangle+m\langle\beta\rangle+\langle V\rangle$ is the relativistic virial theorem $\langle\boldsymbol\alpha\cdot\mathbf p\rangle=-\langle V\rangle$. Equation (26) gives $a\langle r^{-2}\rangle=2\kappa\int FG\,r^{-2}dr$: the mean Coulomb attraction is balanced by the force from the angular term $\kappa/r$. At leading nonrelativistic order $F\simeq(G'+\kappa G/r)/2m$. For $l>0$ integration of $GG'/r^2$ by parts turns the right side into $\kappa(\kappa+1)\langle r^{-3}\rangle/m=l(l+1)\langle r^{-3}\rangle/m$, the mean centrifugal force. For $\kappa=-1$ the integrand is $-RR'/m$ with $R=G/r$, and the right side is the contact term $R(0)^2/2m$. Each side is finite separately only for $\gamma>\frac12$.

For a general central potential, placed both in $H$ and in the last form of (2), equations (25)–(27) still hold. From (26), $-2\kappa VFG/r=-rV(W'+V'\rho)$, and $-rVW'=-(rVW)'+(rV)'W$. From (27), $-2mEb=-2E^2\rho+2E(rV)'\rho+2E(rW)'$. With $-V^2-rVV'=-V(rV)'$,

$$D=(m^2-E^2)\rho+(rV)'\left[(2E-V)\rho+W\right]+\left[(2Er-rV)W-2mFG\right]'.\tag{32}$$

The middle term vanishes identically when $rV$ is constant, that is, for the Coulomb potential of a point charge. For a screened potential or an extended nucleus it remains, and at leading nonrelativistic order it integrates to $2m\langle(rV)'\rangle$. Equation (32) is then an identity for the operator (2) with that $V$, not yet the nuclear recoil. If the screening is due to other electrons, the moving nucleus still produces (9) with its full charge, so the transverse term must keep $-a/r$ while $H$ contains the screened $V$. For an extended nucleus the vector potential (9) changes inside the nucleus and also outside it, there by a correction that falls off as $1/r^3$, so (2) itself must be modified.

## 6. The separate terms and strong coupling

A third local identity follows from (18) directly: $(FG)'=FG'+GF'=PF^2-QG^2$, the $\kappa$ terms cancelling, so $(FG)'=m\rho-(E-V)b$. Since $FG$ vanishes at both ends, $0=m-E\langle\beta\rangle+\langle\beta V\rangle$, and with $m\langle\beta\rangle=E$,

$$m\langle\beta V\rangle=-(m^2-E^2).\tag{33}$$

Multiply (21) by $V$ and integrate to get the second term of (2). For the third, (21) and (28) give $VW=EV\rho-mVb+aW'$, and $W$ vanishes at both ends. For the first, integrate (24) and use $m\langle\beta\rangle=E$ and (33). The results are

$$\langle\mathbf p^2\rangle=E^2-m^2-2E\langle V\rangle+\langle V^2\rangle,\tag{34}$$

$$\langle V\boldsymbol\alpha\cdot\mathbf p\rangle=E\langle V\rangle-m\langle\beta V\rangle-\langle V^2\rangle,\qquad\langle V\alpha_r\,\mathbf n\cdot\mathbf p\rangle=E\langle V\rangle-m\langle\beta V\rangle.\tag{35}$$

Their sum is $E^2-m^2-2m\langle\beta V\rangle=m^2-E^2$, in agreement with (31).

The only average here that can diverge is $\langle V^2\rangle$, whose density starts as $a^2(g_0^2+f_0^2)r^{2\gamma-2}$ with a positive coefficient. It is integrable only for $\gamma>\frac12$, that is $a^2<\kappa^2-\frac14$. For $|\kappa|=1$ the limit is $a=\sqrt3/2=0.866$, or $Z=118.68$. For $0<\gamma\le\frac12$ the first two terms of (2) have infinite averages of opposite sign, while the third is finite because $VW=O(r^{2\gamma-1})$ by (30). The sum $D$ is also $O(r^{2\gamma-1})$ by (29) and (30), and is integrable. In this range (31) is a statement about the summed density only.

In this range one must also keep the form $\psi^\dagger\mathbf p^2\psi$. It differs from $|\nabla\psi|^2$ by the divergence $\nabla\cdot(\psi^\dagger\nabla\psi)$, whose flux through the sphere of radius $\epsilon$ is $G(G'-G/r)+F(F'-F/r)\simeq(\gamma-1)\rho/\epsilon\propto\epsilon^{2\gamma-1}$. The flux vanishes as $\epsilon\to0$ for $\gamma>\frac12$, so there $\langle\psi|\mathbf p^2\psi\rangle=\|\mathbf p\psi\|^2$. For $\gamma\le\frac12$ it does not vanish, and (11) fails if $|\nabla\psi|^2$ is substituted.

## 7. Degenerate levels and superpositions

By (16), (17), (22) and (23), each term of (2) maps a spinor of the form (15) to one with the same angular functions, $\Omega_\kappa$ above and $\Omega_{-\kappa}$ below, with the same $m_j$. The angular integral against a state with another $\kappa$ or another $m_j$ is then zero by orthogonality of the $\Omega$. This expresses the fact that $H_M$ is a parity-even rotational scalar. For given $\kappa$ and $E$, equation (19) and the series determine $G,F$ up to normalization, so the states of one level are labelled by $\kappa$ and $m_j$. Within the level $H_M$ is diagonal, and every diagonal element is $(m^2-E^2)/2M$. Any normalized superposition has the same average, which completes the proof of (11). In particular $H_M$ does not split $2s_{1/2}$ from $2p_{1/2}$ at first order in $m/M$.

Between different levels of equal $\kappa$ and $m_j$ nothing forces the element to vanish, and Section 9 gives a nonzero $1s$–$2s$ value. For a superposition of such levels the average of $H_M$ oscillates in time and (11) does not apply.

## 8. Explicit form and limits

Put $G=r^\gamma e^{-\lambda r}\sum_kg_kr^k$ and $F=r^\gamma e^{-\lambda r}\sum_kf_kr^k$ in (18) and collect $r^{\gamma+k-1}$:

$$(\gamma+k+\kappa)g_k-af_k=S_{k-1},\qquad ag_k+(\gamma+k-\kappa)f_k=tS_{k-1},\tag{36}$$

where $S_k=\lambda g_k+(m+E)f_k$ and $t=\lambda/(m+E)$. The right side of the second equation arises as $(m-E)g_{k-1}+\lambda f_{k-1}$, which equals $tS_{k-1}$ because $m-E=\lambda^2/(m+E)$. The determinant is $(\gamma+k)^2-\kappa^2+a^2=k(k+2\gamma)$, nonzero for $k\ge1$, and

$$g_k=\frac{\gamma+k-\kappa+at}{k(k+2\gamma)}S_{k-1},\qquad f_k=\frac{t(\gamma+k+\kappa)-a}{k(k+2\gamma)}S_{k-1}.$$

Form $S_k$, using $(m+E)t=\lambda$ and $\lambda t=m-E$. The $\kappa$ terms cancel and $a(m-E)-a(m+E)=-2aE$:

$$S_k=\frac{2\left[\lambda(\gamma+k)-aE\right]}{k(k+2\gamma)}S_{k-1}.\tag{37}$$

If no $S_k$ vanishes, the ratio tends to $2\lambda/k$, the ratio for the series of $e^{2\lambda r}$, and the solution grows. A bound state needs $S_{n_r}=0$ for some integer $n_r\ge0$. For $n_r\ge1$ this means $\lambda(n_r+\gamma)=aE$. For $n_r=0$, $S_0=0$ means $f_0/g_0=-t<0$, and (19) gives $f_0/g_0=(\gamma+\kappa)/a$, which is negative only for $\kappa<0$. Then $t^2=(|\kappa|-\gamma)^2/(\kappa^2-\gamma^2)=(|\kappa|-\gamma)/(|\kappa|+\gamma)$, and $t^2=(m-E)/(m+E)$ gives $E=m\gamma/|\kappa|$, $\lambda=ma/|\kappa|$, so $\lambda\gamma=aE$ again. Combining $\lambda(n_r+\gamma)=aE$ with $\lambda^2+E^2=m^2$,

$$E=\frac{m(n_r+\gamma)}{N},\qquad \langle H_M\rangle=\frac{m^2a^2}{2MN^2},\qquad N^2=(n_r+\gamma)^2+a^2.\tag{38}$$

Define $n=n_r+|\kappa|$. Then $N^2=n_r^2+2n_r\gamma+\kappa^2=n^2-2n_r(|\kappa|-\gamma)$. For $n_r=0$ ($1s$, $2p_{3/2}$, $3d_{5/2}$, and so on), $N=n$ exactly, and the shift equals the nonrelativistic value $m^2a^2/2Mn^2$ for every allowed $a$. In these states $F\propto G$, so $W=0$ and the third term of (2) vanishes. For $n_r\ge1$, $N<n$ and the shift exceeds the nonrelativistic value. For small $a$, $|\kappa|-\gamma=a^2/(|\kappa|+\gamma)=a^2/2|\kappa|+O(a^4)$, so

$$2M\langle H_M\rangle=m^2\left[\frac{a^2}{n^2}+\frac{a^4(n-|\kappa|)}{|\kappa|\,n^4}+O(a^6)\right].\tag{39}$$

Writing $m+E=2m+(E-m)$ in $m^2-E^2=(m-E)(m+E)$ splits the result exactly:

$$\langle H_M\rangle=-\frac mM(E-m)-\frac{(E-m)^2}{2M}.\tag{40}$$

By (38) $E-m$ is proportional to $m$, so replacing $m$ by the reduced mass $mM/(m+M)=m-m^2/M+\dots$ in $E-m$ produces the first term. The second term is what reduced-mass scaling misses. Its leading value follows from $E-m\simeq-ma^2/2n^2$ and is $-m^2a^4/8Mn^4$, independent of $\kappa$ at this order. At order $a^4m^2/M$ the fine-structure intervals of a given $n$ therefore scale with the reduced mass, within the operator (2).

One more consequence of (38) is needed below. Differentiate (18) with respect to $a$, multiply the first equation by $F$ and the second by $G$, add, and remove the $\partial_aG$, $\partial_aF$ terms by parts with (18). The surviving terms are $(F\partial_aG-G\partial_aF)'=(\partial_aE+1/r)\rho$. The bracket vanishes at both ends, being at most of order $r^{2\gamma}\ln r$ at the origin, so $\langle V\rangle=a\,\partial E/\partial a$. Hence $\langle V\rangle$ depends on $n$ and $|\kappa|$ only.

## 9. Worked example: hydrogen-like lead

Take $Z=82$, a point nucleus, and the round nuclear mass $M=208$ u. Dimensionless numbers below are for $m=1$. Then $a=82/137.035999=0.598383$, and $M/m=379160.8$. A value of $2M\langle H_M\rangle$ in units of $m^2$ is converted by

$$\frac{m^2c^2}{2M}=\frac{510998.95\ \text{eV}}{2\times379160.8}=0.673855\ \text{eV}.$$

The averages were obtained without the radial densities of Section 4: the four-component spinor was assembled from (15), (36) and (38), evaluated at Cartesian points and checked to satisfy the three-dimensional Dirac equation, the operators of (2) were applied by finite differences, and the result was integrated by Gauss quadrature. The program and its output follow this text.

| state | $E$ | $\langle\mathbf p^2\rangle$ | $\langle V\boldsymbol\alpha\cdot\mathbf p\rangle$ | $\langle V\alpha_r\mathbf n\cdot\mathbf p\rangle$ |
|---|---|---|---|---|
| $1s$ | 0.801210 | 0.889314 | −0.531252 | 0 |
| $2s$ | 0.949002 | 0.210579 | −0.098853 | −0.012331 |
| $2p_{1/2}$ | 0.949002 | 0.150867 | −0.039141 | −0.012331 |
| $2p_{3/2}$ | 0.954193 | 0.101441 | −0.011925 | 0 |

For $1s$, $\gamma=E=0.801210$. The sum is $0.889314-0.531252=0.358062$, and $1-0.801210^2=0.358062=0.598383^2$, as in (8). The second term is minus the printed $\langle V^2\rangle=0.531252$, as in (6). The shift is $0.358062\times0.673855=0.2413$ eV. The kinetic term alone would give $0.5993$ eV, about 2.5 times the full shift.

For $2s$, $n_r=1$ and $N=1.898004$. The sum is $0.210579-0.098853-0.012331=0.099395$, while $1-0.949002^2=0.099395$ and $(0.598383/1.898004)^2=0.099395$. The shift is $0.099395\times0.673855=0.0670$ eV, against the nonrelativistic $0.0603$ eV. The third term is $12\%$ of the sum in magnitude and cannot be dropped. Equation (35) reproduces it from the printed averages: $0.949002\times(-0.117729)+0.099395=-0.01233$. The two terms of (39) give $0.358062/4+0.358062^2/16=0.09753$, which is $1.9\%$ below the exact $0.099395$ at this coupling.

For $2p_{1/2}$ the sum $0.150867-0.039141-0.012331=0.099395$ is the same as for $2s$, although the first two terms differ. The output shows how: $E$, $\langle V\rangle=-0.117729$ and $\langle\beta V\rangle$ are equal for the two states, as Section 8 and (33) require, so by (34) and (35) the terms can differ only through $\langle V^2\rangle$. Indeed $0.086523-0.026811=0.059712$ and $0.210579-0.150867=0.059712$. In all four states the printed $\langle\beta V\rangle$ equals $-(1-E^2)$, which is (33); the program prints this agreement but does not assert it.

For $2p_{3/2}$, $\gamma=1.908386$ and $N=2$. The sum is $0.101441-0.011925=0.089516$ and the shift is $0.0603$ eV, equal to the nonrelativistic value because $n_r=0$.

The split (40) is, in eV:

| state | $-(m/M)(E-m)$ | $-(E-m)^2/2M$ | $\langle H_M\rangle$ |
|---|---|---|---|
| $1s$ | 0.2679 | −0.0266 | 0.2413 |
| $2s$, $2p_{1/2}$ | 0.0687 | −0.0018 | 0.0670 |
| $2p_{3/2}$ | 0.0617 | −0.0014 | 0.0603 |

The contribution of $H_M$ to the $2p_{3/2}-2s$ interval is $0.060321-0.066978=-0.0067$ eV. These energies belong to the model of (1) and (2) with a round mass. They leave out the nuclear size and the QED recoil terms beyond (2), and they are not predictions for the measured ion. The off-diagonal element is $|\langle1s|2MH_M|2s\rangle|=0.1557$, larger than the diagonal $2s$ element; the elements between $2s$ and $2p_{1/2}$, and between the two $m_j$ of $2s$, were tested to vanish, and the $1s$–$2s$ elements were tested to be Hermitian.

The test of (11), (29) and (35) was run for nine states with $n\le4$ and $|\kappa|\le3$ at $a=0.3$, $0.598383$ and $0.8$. The largest deviation of the summed average from $m^2-E^2$, relative to $m^2-E^2$, was $2.0\times10^{-11}$ over the 27 cases. The $a^4$ coefficient in (39) was tested for five states at $a=0.05$.

The regime $\gamma<\frac12$ was tested with the model coupling $a=0.95$, for which $\gamma=0.312250$ at $|\kappa|=1$. The summed density integrates to $0.902500=0.95^2$ for $1s$, to $0.343875$ for both $2s$ and $2p_{1/2}$, and to $0.144423$ for $3s$, each equal to $1-E^2$ in all eight printed digits. For $1s$ the $\mathbf p^2$ density varies at small $r$ with the power $-1.3755=2\gamma-2$, which is not integrable, and the summed density with the power $-0.3755=2\gamma-1$, which is, as derived in Section 6.

## Numbers as computed

```
Z = 82, M = 208 u (round), 1/alpha = 137.035999, a = Z alpha = 0.59838291
mc^2 = 510998.95 eV, M/m = 379160.8, m^2c^2/(2M) = 0.673855 eV
limit a = sqrt(3)/2 = 0.866025 corresponds to Z = 118.68
[1s] gamma = 0.80121027, N = 1.00000000, E = 0.80121027 mc^2
  <beta> = 0.80121027, <V> = -0.44690155 mc^2, <beta V> = -0.35806211 mc^2
  <V^2> = 0.53125184, <p^2> = 0.88931395 (m^2 units)
  <V alpha.p> = -0.53125184, <V alpha_r n.p> = 0.00000000 (m^2 units)
  sum = 0.35806211, 1-E^2 = 0.35806211 (m^2 units)
  <H_M> = 0.241282 eV, <p^2>/2M alone = 0.599269 eV
  -(m/M)(E-m) = 0.267911 eV, -(E-m)^2/2M = -0.026629 eV
  nonrelativistic m^2 a^2/(2M n^2) = 0.241282 eV
[2s] gamma = 0.80121027, N = 1.89800436, E = 0.94900218 mc^2
  <beta> = 0.94900218, <V> = -0.11772933 mc^2, <beta V> = -0.09939487 mc^2
  <V^2> = 0.08652277, <p^2> = 0.21057867 (m^2 units)
  <V alpha.p> = -0.09885329, <V alpha_r n.p> = -0.01233052 (m^2 units)
  sum = 0.09939487, 1-E^2 = 0.09939487 (m^2 units)
  <H_M> = 0.066978 eV, <p^2>/2M alone = 0.141900 eV
  -(m/M)(E-m) = 0.068730 eV, -(E-m)^2/2M = -0.001753 eV
  nonrelativistic m^2 a^2/(2M n^2) = 0.060321 eV
[2p1/2] gamma = 0.80121027, N = 1.89800436, E = 0.94900218 mc^2
  <beta> = 0.94900218, <V> = -0.11772933 mc^2, <beta V> = -0.09939487 mc^2
  <V^2> = 0.02681080, <p^2> = 0.15086671 (m^2 units)
  <V alpha.p> = -0.03914132, <V alpha_r n.p> = -0.01233052 (m^2 units)
  sum = 0.09939487, 1-E^2 = 0.09939487 (m^2 units)
  <H_M> = 0.066978 eV, <p^2>/2M alone = 0.101662 eV
  -(m/M)(E-m) = 0.068730 eV, -(E-m)^2/2M = -0.001753 eV
  nonrelativistic m^2 a^2/(2M n^2) = 0.060321 eV
[2p3/2] gamma = 1.90838620, N = 2.00000000, E = 0.95419310 mc^2
  <beta> = 0.95419310, <V> = -0.09381280 mc^2, <beta V> = -0.08951553 mc^2
  <V^2> = 0.01192528, <p^2> = 0.10144081 (m^2 units)
  <V alpha.p> = -0.01192528, <V alpha_r n.p> = 0.00000000 (m^2 units)
  sum = 0.08951553, 1-E^2 = 0.08951553 (m^2 units)
  <H_M> = 0.060321 eV, <p^2>/2M alone = 0.068356 eV
  -(m/M)(E-m) = 0.061734 eV, -(E-m)^2/2M = -0.001414 eV
  nonrelativistic m^2 a^2/(2M n^2) = 0.060321 eV
recoil difference 2p3/2 - 2s = -0.006657 eV
|<1s|2M H_M|2s>| = 0.15572841 (m^2 units)
largest relative deviation, 27 cases, a = 0.3, Z alpha, 0.8: 2.0e-11
a = 0.95: gamma(|kappa|=1) = 0.312250
  n=1 kappa=-1: sum = 0.90250000, 1-E^2 = 0.90250000 (m^2 units)
  n=2 kappa=-1: sum = 0.34387505, 1-E^2 = 0.34387505 (m^2 units)
  n=2 kappa=1: sum = 0.34387505, 1-E^2 = 0.34387505 (m^2 units)
  n=3 kappa=-1: sum = 0.14442312, 1-E^2 = 0.14442312 (m^2 units)
  1s small-r power, p^2 density: -1.3755, 2gamma-2 = -1.3755
  1s small-r power, summed density: -0.3755, 2gamma-1 = -0.3755
```
